# Convergence rates of partial-wave increments in second-order pair energies, part 2

The problem is how fast the increments $E_l$ of the second-order energy $E_2$ of an electron pair fall when an orbital expansion stops at $L_{\max}$. Hartree atomic units are used; $g=1/r_{12}$, $H_0=h(1)+h(2)$, $h=-\tfrac12\nabla^2+V(r)$, $V$ central. For two-electron ions $E_2$ is independent of the nuclear charge $Z$. The zeroth-order $\Phi$ has energy $E_0$, angular momentum $L$, parity $\pi$ (natural if $\pi=(-1)^L$) and orbital momenta up to $l_\Phi$; $\psi_1$ and $E_1$ are first-order. $\mathcal P_l$ projects on $\max(l_1,l_2)=l$, and $G=(H_0-E_0)^{-1}$. For large $l$, with $l_-=l-L$,

$$E_l=\langle g\Phi|\mathcal P_l|\psi_1\rangle=-\langle g\Phi|\mathcal P_lG\,\mathcal P_l|g\Phi\rangle,\qquad \lambda=l+\tfrac12. \tag{1}$$

$$H_0-E_0\ \ge\ \frac{l_-(l_-+1)}{4}\Big(\frac1{r_1^2}+\frac1{r_2^2}\Big)\ \ge\ \frac{l_-(l_-+1)}{2r_1r_2}\quad\text{on the range of }\mathcal P_l. \tag{2}$$

Let $\mathbf R=\tfrac12(\mathbf r_1+\mathbf r_2)$, $\mathbf r=\mathbf r_1-\mathbf r_2=(x,y,z)$, $z$ along $\mathbf R$, $\boldsymbol\rho=(x,y)$, $r=r_{12}$. Then $\Phi=\sum_nH_n$, with $H_n$ of degree $n$ in $\mathbf r$ (the function $H_0=\Phi(\mathbf R,\mathbf R)$ is not the operator). The lowest term $H_m$ is harmonic and $H_{m+1}=0$. Natural singlets have $m=0$; triplets $m=1$, $H_1=\mathbf a_\perp\cdot\boldsymbol\rho+a_\parallel z$; unnatural singlets $m=2$, $H_2=2z\,\mathbf b\cdot\boldsymbol\rho+\alpha(x^2-y^2)+2\beta xy$, since reflection in the plane of $\mathbf R,\mathbf r$ removes the axially symmetric component.

$$(H_0-E_0)\,r\Phi=-2g\,(1+\mathbf r\cdot\nabla_r)\Phi=-\sum_n\frac{2(n+1)H_n}{r}. \tag{3}$$

With $\psi_1=c\,r\Phi+\chi$,

$$(H_0-E_0)\chi=E_1\Phi-g\tilde\Phi,\qquad\tilde\Phi=\Phi-2c(1+\mathbf r\cdot\nabla_r)\Phi=\sum_n[1-2c(n+1)]H_n. \tag{4}$$

For $c=c_m=1/(2m+2)$, $\tilde\Phi$ begins at degree $m+2$, and

$$E_l=B_l-\langle g\Phi|\mathcal P_lG|g\tilde\Phi\rangle,\qquad B_l=c_m\langle g\Phi|\mathcal P_l|r\Phi\rangle. \tag{5}$$

$$|E_l-B_l|\le\sqrt{|E_l|\,|\tilde E_l|},\qquad\tilde E_l=-\langle g\tilde\Phi|\mathcal P_lG|g\tilde\Phi\rangle. \tag{6}$$

With $\mathbf n_i=\mathbf r_i/r_i$, $t=\mathbf n_1\cdot\mathbf n_2$, $\xi=\ln(r_1/r_2)$, $s=\sqrt{r_1r_2}$, $\kappa=k+\tfrac12$, $g=\sum_kg_kP_k(t)$, $r=\sum_kd_kP_k(t)$,

$$g_k=\frac{e^{-\kappa|\xi|}}{s},\qquad d_k=s\Big[\frac{e^{-(\kappa+1)|\xi|}}{2\kappa+2}-\frac{e^{-(\kappa-1)|\xi|}}{2\kappa-2}\Big]=-s\,e^{-\kappa|\xi|}\,\frac{\kappa\sinh|\xi|+\cosh\xi}{\kappa^2-1}. \tag{7}$$

Fourier transforms in $\xi$, with $D_a=q^2+a^2$:

$$\frac{sg_k}{2\kappa}\to\frac1{D_\kappa},\qquad\frac{d_k}{2\kappa s}\to\frac1{2\kappa}\Big[\frac1{D_{\kappa+1}}-\frac1{D_{\kappa-1}}\Big]=-\frac{2}{D_{\kappa+1}D_{\kappa-1}}, \tag{8}$$

The radial measure is $s^5ds\,d\xi$. $I_a=\int_{-\infty}^\infty(1+q^2)^{-a}dq$: $I_3=\frac{3\pi}8$, $I_4=\frac{5\pi}{16}$, $I_5=\frac{35\pi}{128}$, $I_6=\frac{63\pi}{256}$, $I_7=\frac{231\pi}{1024}$.

Section 6 treated $\Phi=f(r_1,r_2)$ from two $s$ orbitals. The moments $\mu_n=\int\xi^{2n}g_ld_l\,d\xi/(2\lambda)$ obey $\mu_0\to-\frac3{4\lambda^4}$, $\mu_1\to-\frac5{8\lambda^6}$. For singlet and triplet respectively,

$$B_l\to-\frac{6\pi^2}{\lambda^4}\int R^5f^2dR=-\frac{3\pi}{2\lambda^4}\int d^3R\,R^3|H_0|^2. \tag{9}$$

$$B_l\to-\frac{5\pi^2}{2\lambda^6}\int R^7a_\parallel^2dR=-\frac{5\pi}{8\lambda^6}\int d^3R\,R^5|a_\parallel|^2. \tag{10}$$

Both hold for $E_l$ with relative error $O(\lambda^{-2})$. The remainder was bounded using

$$\mathbf r\cdot\nabla_rf=\tfrac12[(r_1-r_2t)\partial_1f+(r_2-r_1t)\partial_2f], \tag{11}$$

which gives $\tilde\Phi=A+Br^2$, then (2) and (6). A program accompanies the text.

## 7. Even-parity P states from two $p$ orbitals

Let $\mathbf e$ be a fixed unit vector. The $M=0$ component along $\mathbf e$ of a $pp'$ state with $L=1$ is $\Phi=(\mathbf n_1\times\mathbf n_2)\cdot\mathbf e\;F(r_1,r_2)$: it is linear in each $\mathbf n_i$ and transforms as an axial vector. The cross product is antisymmetric, so $F$ is symmetric for the triplet and antisymmetric for the singlet. The parity is even and $L=1$, so both states are unnatural. Even parity and $|l_1-l_2|\le1$ force $l_1=l_2$.

The angular function of the configuration $(l,l)$ follows from $\mathbf e\cdot\mathbf L_1P_l(\mathbf n_1\cdot\mathbf n_2)=-i\,(\mathbf n_1\times\mathbf n_2)\cdot\mathbf e\,P_l'(t)$: the operator $\mathbf L_1$ changes neither $l_1$ nor $l_2$. By isotropy the square of one component of the cross product can be replaced by one third of $1-t^2$, and Legendre's equation with one integration by parts gives $\int(1-t^2)P_l'^2dt=l(l+1)\frac2{2l+1}$. The squared norm is therefore $\frac{8\pi^2}3\nu_l$ with $\nu_l=\frac{2l(l+1)}{2l+1}=(\lambda^2-\tfrac14)/\lambda$.

The identity $(2k+1)P_k=P'_{k+1}-P'_{k-1}$ rearranges $g=\sum_l\hat g_lP_l'$ and $r=\sum_l\hat d_lP_l'$ with

$$\hat g_l=\frac{g_{l-1}}{2l-1}-\frac{g_{l+1}}{2l+3},\qquad\hat d_l=\frac{d_{l-1}}{2l-1}-\frac{d_{l+1}}{2l+3}.$$

The denominators are $2\kappa$ for $\kappa=\lambda\mp1$, so (8) applies directly:

$$s\hat g_l\to\frac1{D_{\lambda-1}}-\frac1{D_{\lambda+1}}=\frac{4\lambda}{D_{\lambda-1}D_{\lambda+1}},\qquad\frac{\hat d_l}s\to-\frac2{D_\lambda D_{\lambda-2}}+\frac2{D_{\lambda+2}D_\lambda}=-\frac{16\lambda}{D_{\lambda-2}D_\lambda D_{\lambda+2}}.$$

Now $D_{\lambda-j}D_{\lambda+j}=(D_\lambda+j^2)^2-4j^2\lambda^2=D_\lambda^2[1+O(\lambda^{-2})]$, and after $q\to\lambda q$ all corrections run in powers of $\lambda^{-2}$. At leading order the transforms are $u(q)=4\lambda/D_\lambda^2$ and $w(q)=-16\lambda/D_\lambda^3$. As before,

$$B_l=c_m\frac{8\pi^2}3\int s^5ds\int d\xi\,F^2\,\nu_l\,\hat g_l\hat d_l .$$

Parseval's theorem gives the zeroth moment

$$\nu_l\int\hat g_l\hat d_l\,d\xi\to\lambda\int\frac{dq}{2\pi}\frac{-64\lambda^2}{D_\lambda^5}=-\frac{64\,I_5}{2\pi\lambda^6}=-\frac{35}{4\lambda^6}.$$

Multiplication by $\xi$ becomes $i\,d/dq$, so the second moment is the integral of $u'w'$ with $u'=-16\lambda q/D_\lambda^3$ and $w'=96\lambda q/D_\lambda^4$:

$$\nu_l\int\xi^2\hat g_l\hat d_l\,d\xi\to-\frac{1536\,(I_6-I_7)}{2\pi\lambda^8}=-\frac{63}{4\lambda^8}.$$

The program obtains the four moments of this section and the last as exact rational functions, tests that they are even in $\lambda$, and finds the limits $-3/4$, $-5/8$, $-35/4$, $-63/4$.

To express the result through $H_m$, note that $\mathbf r_1\times\mathbf r_2=(\mathbf R+\tfrac12\mathbf r)\times(\mathbf R-\tfrac12\mathbf r)=\mathbf r\times\mathbf R$, so $(\mathbf n_1\times\mathbf n_2)\cdot\mathbf e\approx\mathbf r\cdot(\hat{\mathbf R}\times\mathbf e)/R$, and $\int d\Omega_R|\hat{\mathbf R}\times\mathbf e|^2=8\pi/3$.

For the triplet $\mathbf a_\perp=(\hat{\mathbf R}\times\mathbf e)F(R,R)/R$, so $\int d^3R\,R^5|\mathbf a_\perp|^2=\frac{8\pi}3\int R^5F^2dR$, and

$$B_l\to-\frac{35}{16\lambda^6}\,\frac{8\pi^2}3\int R^5F^2dR=-\frac{35\pi}{16\lambda^6}\int d^3R\,R^5|\mathbf a_\perp|^2. \tag{12}$$

For the singlet $F\approx F'\xi$ with $F'=\partial_\xi F$ at $\xi=0$, and $\xi\approx z/R$. Then $H_2=2z\,\mathbf b\cdot\boldsymbol\rho$ with $\mathbf b=(\hat{\mathbf R}\times\mathbf e)F'/(2R^2)$, so $\int d^3R\,R^7|\mathbf b|^2=\frac14\frac{8\pi}3\int R^5F'^2dR$, and with $\frac16\cdot\frac{63}4=\frac{21}8$

$$B_l\to-\frac{21}{8\lambda^8}\,\frac{8\pi^2}3\int R^5F'^2dR=-\frac{21\pi}{2\lambda^8}\int d^3R\,R^7|\mathbf b|^2. \tag{13}$$

In (12) the extra $\lambda^{-2}$ comes from an angular node, through the cancellation between $k=l-1$ and $k=l+1$; in (13) a radial node adds another $\lambda^{-2}$.

The remainder is treated as in Section 6. Write $\Phi=(\mathbf r\times\mathbf R)\cdot\mathbf e\;F/(r_1r_2)$. The first factor is linear in $\mathbf r$ and is reproduced by $\mathbf r\cdot\nabla_r$, and (11) applies to the second, so $\tilde\Phi=(\mathbf n_1\times\mathbf n_2)\cdot\mathbf e\,(A+Br^2)$. The cross product uses one degree, so $A+Br^2$ vanishes to degree $m+1$; $B$ has the symmetry of $F$ and is $O(\xi^{m-1})$, hence $A=O(\xi^{m+1})$. The transforms show that $\hat g_l$ is $\lambda^{-2}$ and $\hat d_l$ is $\lambda^{-4}$ times a function of $\lambda\xi$. The squares of $\hat g_lA$ and $\hat d_lB$ both integrate to $O(\lambda^{-2m-7})$; with $\nu_l\approx\lambda$ and $\lambda^{-2}$ from (2), $\tilde E_l=O(\lambda^{-2m-8})$. Equations (12) and (13) hold for $E_l$ with a relative error $O(\lambda^{-2})$. The three rates are thereby established with controlled errors for one family of states each, and for triplets of both parities.

## 8. General $L$

For arbitrary $L$ the following argument gives the leading order only. It replaces the sphere near the coalescence point by its tangent plane.

First, $\mathcal P_l$ is replaced by the projector $\Pi_l$ on $l_1=l$. The contributions of single configurations are all negative, and the sets are nested: $\{l_1>L_{\max}\}\subset\{\max(l_1,l_2)>L_{\max}\}\subset\{l_1>L_{\max}-L\}$. A power-law tail for one definition therefore holds for the other up to a relative $O(1/L_{\max})$. For single increments one uses that each diagonal $l_2-l_1=\delta$, $|\delta|\le L$, is built from finitely many kernels (7) with angular factors algebraic in $l$, and so has its own expansion $-C_\delta\lambda^{-p}[1+O(1/\lambda)]$; both definitions then give $C=\sum_\delta C_\delta$.

Second, only the singular point matters. If $u$ is smooth in $\mathbf n_1$, then $\|\Pi_lu\|\le\|(\mathbf L_1^2)^Nu\|/[l(l+1)]^N$ for every $N$. A smooth cutoff that isolates a neighbourhood of $\mathbf r_1=\mathbf r_2$ thus changes the result by less than any power of $1/\lambda$, away from the nucleus. The nucleus does not contribute at leading order because of the weight $R^{2m+3}$ found below; Sections 6 and 7, where the integral over $s$ was done first, confirm this for their states.

Third, the kernel of $\Pi_l$ is $\frac{2l+1}{4\pi}P_l(\cos\theta)$, needed for $\theta\sim1/\lambda$. Legendre's equation is $P_{\theta\theta}+\cot\theta\,P_\theta+(\lambda^2-\tfrac14)P=0$. With $\zeta=\lambda\theta$ and $\cot\theta=1/\theta-\theta/3+\dots$,

$$P_{\zeta\zeta}+\frac{P_\zeta}\zeta+P=\lambda^{-2}\Big(\tfrac14P+\tfrac13\zeta P_\zeta\Big)+O(\lambda^{-4}),$$

which is Bessel's equation of order zero with a source of order $\lambda^{-2}$. With $P(0)=1$, $P_l(\cos\theta)=J_0(\lambda\theta)+O(\lambda^{-2})$ at fixed $\zeta$. There is no term in $1/\lambda$ because $l(l+1)=\lambda^2-\tfrac14$; this is why $l+\tfrac12$ is the natural variable. The program finds $\lambda^2(P_l-J_0)=-0.2378$ and $-0.2375$ at $\zeta=3$ for $l=20$ and $40$, and tests the $\lambda^{-2}$ scaling. In the tangent plane, with $\mathbf K$ conjugate to the two-dimensional angle $\boldsymbol\theta$,

$$\int\frac{d^2K}{(2\pi)^2}\,\delta(\lambda-K)\,e^{i\mathbf K\cdot\boldsymbol\theta}=\frac{\lambda}{4\pi^2}\int_0^{2\pi}e^{i\lambda\theta\cos\phi}d\phi=\frac\lambda{2\pi}J_0(\lambda\theta),$$

which is the kernel. So $\Pi_l$ selects the ring $K=\lambda$.

Hold electron 2 fixed. The relevant $r$ are of order $R/\lambda$, so $\mathbf r_2$ and $r_1$ may be replaced by $\mathbf R$ and $R$ at a relative cost $O(1/\lambda)$. Then $\boldsymbol\rho=R\boldsymbol\theta$ and $\mathbf K=R\mathbf k_\perp$, where $\mathbf k$ is conjugate to $\mathbf r$. The factors $r_1^2\to R^2$, $d^2K=R^2d^2k_\perp$ and $d^2\theta=d^2\rho/R^2$ (twice) cancel, and Parseval's theorem in $z$ gives, for two functions $U,W$ singular at $\mathbf r=0$ with transforms $\tilde U(\mathbf k)=\int e^{-i\mathbf k\cdot\mathbf r}U\,d^3r$,

$$\langle U|\Pi_l|W\rangle\approx\int d^3R\int\frac{d^3k}{(2\pi)^3}\,\delta(\lambda-Rk_\perp)\,\tilde U^*\tilde W. \tag{14}$$

The transforms are needed only for $k\ge\lambda/R>0$. One has $1/r\to4\pi/k^2$, and $\nabla^2r=2/r$ gives $r\to-8\pi/k^4$. A polynomial factor $H(\mathbf r)$ becomes $H(i\nabla_k)$. For harmonic $H_m$, Hobson's formula $H_m(\nabla_k)\phi(k^2)=2^mH_m(\mathbf k)\phi^{(m)}(k^2)$ holds. To prove it take $H_m=(\mathbf v\cdot\mathbf k)^m$ with a complex vector obeying $\mathbf v\cdot\mathbf v=0$. Then $(\mathbf v\cdot\nabla)\phi=2(\mathbf v\cdot\mathbf k)\phi'$ and $(\mathbf v\cdot\nabla)(\mathbf v\cdot\mathbf k)=0$, so $m$ applications give the formula. These polynomials are harmonic, their span is invariant under rotations, and the harmonic polynomials of degree $m$ form an irreducible space, so the span is the whole space. With $\phi=\sigma^{-1}$ and $\sigma^{-2}$, whose $m$-th derivatives are $(-1)^mm!\,\sigma^{-m-1}$ and $(-1)^m(m+1)!\,\sigma^{-m-2}$,

$$\frac{H_m}r\to(-i)^m\,4\pi\,2^mm!\,\frac{H_m(\mathbf k)}{k^{2m+2}},\qquad rH_m\to-(-i)^m\,8\pi\,2^m(m+1)!\,\frac{H_m(\mathbf k)}{k^{2m+4}}.$$

Because $c_m\,8\pi(m+1)!=4\pi\,m!$, the transform of $c_mrH_m$ is $-1/k^2$ times that of $H_m/r$: at leading order $H_0-E_0$ acts as the relative kinetic energy $k^2$. The program tests Hobson's formula on one polynomial of each degree. From (5) and (14),

$$B_l\approx-\frac{(4\pi2^mm!)^2}{(2\pi)^3}\int d^3R\int d^3k\,\delta(\lambda-Rk_\perp)\frac{|H_m(\mathbf k)|^2}{k^{4m+6}}.$$

Put $\mathbf k=(\lambda/R)(\cos\phi,\sin\phi,q)$ on the ring. The measure is $k_\perp dk_\perp d\phi\,dk_z\,\delta(\lambda-Rk_\perp)=\frac\lambda R\cdot\frac1R\cdot\frac\lambda R\,d\phi\,dq$, and the integrand is homogeneous of degree $-2m-6$. The powers combine to $\lambda^{-2m-4}R^{2m+3}$:

$$E_l\approx-\frac{C}{\lambda^{2m+4}},\quad C=\frac{(4\pi2^mm!)^2}{(2\pi)^3}\int d^3R\,R^{2m+3}\!\int_0^{2\pi}\!\!d\phi\int_{-\infty}^\infty\!\!dq\,\frac{|H_m(\cos\phi,\sin\phi,q)|^2}{(1+q^2)^{2m+3}}. \tag{15}$$

The step from $B_l$ to $E_l$ uses (2), (6) and (14): the transform of $H_{m+2}/r$, harmonic or not, is homogeneous of degree $-m-4$, so $\|\Pi_l\,s\,g\tilde\Phi\|^2=O(\lambda^{2-2m-8})$ and $\tilde E_l=O(\lambda^{-2m-8})$. The constant $C$ is strictly positive when $H_m\not\equiv0$, so the exponent is attained and is not merely a bound.

## 9. The constants

For $m=0$ the prefactor is $16\pi^2/8\pi^3=2/\pi$, and $\frac2\pi\cdot2\pi I_3=\frac{3\pi}2$.

For $m=1$ it is $64\pi^2/8\pi^3=8/\pi$. The $\phi$ integral removes the cross term and gives $\pi|\mathbf a_\perp|^2+2\pi q^2|a_\parallel|^2$. Then $\frac8\pi\cdot\pi I_5=\frac{35\pi}{16}$ and $\frac8\pi\cdot2\pi(I_4-I_5)=\frac{5\pi}8$.

For $m=2$ it is $(32\pi)^2/8\pi^3=128/\pi$. On the ring $H_2=2q(b_x\cos\phi+b_y\sin\phi)+\alpha\cos2\phi+\beta\sin2\phi$; the four trigonometric functions are orthogonal with squared norm $\pi$, which gives $4\pi q^2|\mathbf b|^2+\pi(|\alpha|^2+|\beta|^2)$. Then $\frac{128}\pi\cdot4\pi(I_6-I_7)=\frac{21\pi}2$ and $\frac{128}\pi\cdot\pi I_7=\frac{231\pi}8$.

The result is $E_l=-C\lambda^{-2m-4}[1+O(1/\lambda)]$ with

$$m=0:\quad C=\frac{3\pi}2\int d^3R\,R^3|\Phi(\mathbf R,\mathbf R)|^2,$$
$$m=1:\quad C=\int d^3R\,R^5\Big[\frac{35\pi}{16}|\mathbf a_\perp|^2+\frac{5\pi}8|a_\parallel|^2\Big],$$
$$m=2:\quad C=\int d^3R\,R^7\Big[\frac{21\pi}2|\mathbf b|^2+\frac{231\pi}8(|\alpha|^2+|\beta|^2)\Big], \tag{16}$$

and the correction is $O(\lambda^{-2})$ for the states of Sections 6 and 7. Four constants coincide with (9), (10), (12) and (13), which were found without the tangent plane. The fifth rests on Section 8 and on the numerical test with a $^1D^o$ state. The program checks all five against quadrature of (15).

The picture behind the exponents is that angular momentum $l$ at distance $R$ resolves separations $r\sim R/\lambda$. Each order of vanishing of $\Phi$ multiplies the amplitude there by $1/\lambda$ and the energy by $\lambda^{-2}$. Under a dilation of all lengths by $a$, the squared Taylor coefficients scale as $a^{-6-2m}$ and $d^3R\,R^{2m+3}$ as $a^{2m+6}$, so $C$ depends on the shape of $\Phi$ and not on its size, in accord with $E_2$ being independent of $Z$.

To evaluate (16), use that $E_l$ is the same for all $M$. The average of the integrand over $M$ does not depend on the direction of $\mathbf R$, so one puts $\mathbf R$ on the quantization axis, averages over $M$ and replaces $d^3R$ by $4\pi R^2dR$. The radial functions are expanded with $r_{1,2}=R\pm z/2+\rho^2/(8R)+\dots$, which follows from $r_{1,2}^2=(R\pm z/2)^2+\rho^2/4$.

## 10. Truncation error and the correlation factor

Let $p=2m+4$. The midpoint rule $\lambda^{-p}=\int_{\lambda-1/2}^{\lambda+1/2}y^{-p}dy-\frac1{24}p(p+1)\lambda^{-p-2}+\dots$, summed over $l>L_{\max}$, gives

$$\sum_{l>L_{\max}}E_l\approx-\frac{C}{(p-1)(L_{\max}+1)^{p-1}}, \tag{17}$$

where the sum of $\lambda^{-p}$ differs from the integral by the relative amount $-p(p-1)/[24(L_{\max}+1)^2]$. The truncation errors fall as $(L_{\max}+1)^{-3}$, $(L_{\max}+1)^{-5}$ and $(L_{\max}+1)^{-7}$. If $C$ is taken from the last increment, $C\approx-E_L\lambda^p$ with $\lambda=L+\tfrac12$, the estimate is $E_L\lambda^p/[(p-1)(L+1)^{p-1}]$. Using an exponent $p'$ in place of $p$ multiplies it by $\frac{p-1}{p'-1}[(L+1)/\lambda]^{p-p'}$, which for $p'=4$ tends to $5/3$ and $7/3$. A pair energy is therefore extrapolated with the exponent of its own class; a sum over classes that contains natural-parity singlets is governed at large $l$ by these singlets, and the other classes appear in it as $\lambda^{-6}$ and $\lambda^{-8}$ terms.

If a term $c'r\Phi$ is carried explicitly, (3) and (4) with $c'$ give $\mathcal P_lg\Phi=-c'(H_0-E_0)\mathcal P_lr\Phi+\mathcal P_lg\tilde\Phi'$, and (1) becomes

$$E_l=-c'^2\langle r\Phi|\mathcal P_l(H_0-E_0)|r\Phi\rangle+2c'\langle r\Phi|\mathcal P_l|g\tilde\Phi'\rangle-\langle g\tilde\Phi'|\mathcal P_lG|g\tilde\Phi'\rangle .$$

The first two terms contain no resolvent and can be summed over $l$ as ordinary integrals. Only the third needs an orbital expansion. For $c'=c_m$ it is $\tilde E_l$, which falls at least as fast as $\lambda^{-2m-8}$. For any other $c'$, $\tilde\Phi'$ begins with $[1-2c'(m+1)]H_m$, and the third term is $-[1-2c'(m+1)]^2C\lambda^{-2m-4}$ at leading order. With $c'=\tfrac12$ the factor is $1$ for triplets and $4$ for unnatural-parity singlets. This paragraph is a consequence of the exact identities and of (16); the program does not compute it separately.

## 11. Scope

The result is nonrelativistic and of second order in $g$; higher orders are not treated. It concerns increments that are complete in the radial coordinates. By (8), the integrand at angular momentum $l$ extends over radial wave numbers $q\sim\lambda$ in $\ln r$, so the radial resolution must grow in proportion to $l$. A radial space that does not contain the exact $\mathcal P_l\psi_1$ gives, by the variational property of the Hylleraas functional, increments too small in magnitude in every sector where $H_0-E_0$ is positive, as it is once (2) holds. The label $l$ and the parity classes require a central field.

For second-order Møller-Plesset pairs of a closed-shell atom, $h$ is the Fock operator and the occupied orbitals are projected out. The projector acts as unity once $l-L$ exceeds the largest occupied angular momentum. On functions of high $l$ the exchange operator has kernels $e^{-\kappa|\xi|}$ with $\kappa\approx\lambda$, whose norm as convolution operators is $2/\kappa$, times bounded orbital and angular factors, and is negligible against $k^2\sim\lambda^2/R^2$. The harmonic form of $H_m$ holds there too, trivially for $m\le1$ and by the reflection argument for $m=2$. Equation (15) then follows from (1) and (14) with $G\to1/k^2$. This is a leading-order argument and is not tested by the program. It applies to pairs coupled to definite $L$ and spin; an uncoupled orbital pair may contain several classes and then shows the slowest rate present, while a pair of electrons with equal spin projections is a pure triplet.

The rates $\lambda^{-2m-4}$ and their constants are now in hand, with controlled errors for the S and even-parity P families and by a leading-order argument for general $L$. What remains is to compute the increments directly, without cusp information, and compare them with these results for five states.
